**Bare Raman frequency and the mass law of the zero-point shift**

To lowest anharmonic order, the line \(\omega(T)=\omega_0+\Delta(T)\) has a high-temperature asymptote that meets \(T=0\) at the bare frequency \(\omega_0\), and \(\Delta(0)\propto1/M\) at fixed potential. Here \(T\) is the temperature as an energy, \(M\) the mass, and \(D\) and \(\alpha\) are the depth and inverse length of the model well \(D(1-e^{-\alpha u})^2\). The program asserts, by explicit perturbation sums for three coupled modes, that the anharmonic energy is even and quadratic in \(n_j+\tfrac12\) and that its coefficients scale as \(1/M\). It also asserts the thermal average by direct summation and the strain shift by minimizing a free energy. Grid diagonalization supplies the lines of five model crystals, from which a four-term fit recovers the zero-point shift within the asserted 5%. The output shows a fitted mass exponent of \(-0.9988\) for fixed bonds. It also shows that a plain chord finds 78% of the shift in the hot window and 19% in the cold one, and that the shift of a second well of the same shape, with other \(D\) and \(\alpha\), follows \(\alpha^2/M\) instead of \(1/M\) alone.

## Program and output

```python
"""
Result under test: to lowest anharmonic order a Raman line follows
    omega(T) = omega0 + Delta(T),  Delta linear in the mean N_j = n_j + 1/2.
Hence the high-temperature asymptote extrapolates to the bare harmonic
frequency omega0, and at fixed potential Delta(0) is proportional to 1/M.
Symbols: M mass, T temperature as an energy, D and alpha the depth and inverse
length of the well D*(1-exp(-alpha*u))**2, u the optical coordinate.
Hartree atomic units throughout; cm^-1 and K only in labelled conversions.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq

TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100
TO_K = physical_constants["hartree-kelvin relationship"][0]


def mean_N(omega, T):
    """Thermal mean of n + 1/2."""
    return 0.5 / np.tanh(omega / (2 * T))


def perturbed_energies(springs, mass, cubic, quartic, dim, top):
    """Cubic to 2nd order plus quartic to 1st order, by explicit sums."""
    modes = len(springs)
    omega = np.sqrt(np.array(springs) / mass)
    lower = np.diag(np.sqrt(np.arange(1, dim)), 1)
    coords = []
    for j in range(modes):
        op = np.eye(1)
        for i in range(modes):
            factor = lower + lower.T if i == j else np.eye(dim)
            op = np.kron(op, factor)
        coords.append(op / np.sqrt(2 * mass * omega[j]))
    pairs = {(i, j): coords[i] @ coords[j]
             for i in range(modes) for j in range(modes)}
    size = dim**modes
    V3, V4 = np.zeros((size, size)), np.zeros((size, size))
    for i, j, k in itertools.product(range(modes), repeat=3):
        V3 += cubic[i, j, k] * pairs[i, j] @ coords[k]
    for i, j, k, m in itertools.product(range(modes), repeat=4):
        V4 += quartic[i, j, k, m] * pairs[i, j] @ pairs[k, m]
    states = np.array(list(itertools.product(range(dim), repeat=modes)))
    E0 = states @ omega
    chosen, shifts = [], []
    for index, n in enumerate(states):
        if n.max() <= top:
            gap = E0[index] - E0
            gap[index] = np.inf
            second = np.sum(V3[:, index]**2 / gap)
            chosen.append(n + 0.5)
            shifts.append(second + V4[index, index])
    return np.array(chosen), np.array(shifts)


# --- Three coupled modes: the energy is even and quadratic in N -------------
rng = np.random.default_rng(7)
cubic3 = 0.05 * rng.normal(size=(3, 3, 3))
quartic3 = 0.01 * rng.normal(size=(3, 3, 3, 3))
pair_coefficients = []
for mass in (1.0, 4.0):
    N, shift = perturbed_energies((1.0, 0.53, 0.31), mass,
                                  cubic3, quartic3, 7, 2)
    columns = [N[:, i] * N[:, j] for i in range(3) for j in range(i, 3)]
    columns += [N[:, 0], N[:, 1], N[:, 2], np.ones(len(N))]
    A = np.array(columns).T
    fit = np.linalg.lstsq(A, shift, rcond=None)[0]
    scale = np.max(np.abs(fit[:6]))
    assert np.max(np.abs(A @ fit - shift)) < 1e-9 * scale
    assert np.max(np.abs(fit[6:9])) < 1e-9 * scale
    pair_coefficients.append(fit[:6])
assert np.allclose(pair_coefficients[0], 4 * pair_coefficients[1], rtol=1e-7)
pair_ratio = (np.linalg.norm(pair_coefficients[1])
              / np.linalg.norm(pair_coefficients[0]))

# --- Thermal average over the ladder of one mode, and its expansion ---------
for t in (0.3, 1.0, 2.0):
    n = np.arange(400)
    p = np.exp(-n / t)
    weight = (n + 1) * (p - np.exp(-(n + 1) / t))
    average = np.sum(weight * (n + 1)) / np.sum(weight)
    assert abs(average - 2 * mean_N(1.0, t)) < 1e-10
n = np.arange(400)
p = np.exp(-n / 2.0)
direct_N = np.sum((n + 0.5) * p) / np.sum(p)
assert abs(direct_N - (2 + 1 / 24 - 1 / 5760)) < 2e-6

# --- Thermal strain: minimize the free energy, compare with linear form -----
gamma = np.array([1.0, 1.5, 0.8])
stiffness = 5.0


def strain_shift(omegas, T):
    def free_energy(strain):
        w = omegas * np.exp(-gamma * strain)
        thermal = T * np.log1p(-np.exp(-w / T))
        return 0.5 * stiffness * strain**2 + np.sum(w / 2 + thermal)

    def slope(strain):
        step = 1e-4
        return (free_energy(strain + step)
                - free_energy(strain - step)) / (2 * step)
    strain = brentq(slope, -0.05, 0.05, xtol=1e-14)
    return omegas[0] * (np.exp(-gamma[0] * strain) - 1)


base = np.array([0.005, 0.003, 0.002])
for T in (0.0001, 0.004):
    linear = (-gamma[0] * base[0] / stiffness
              * np.sum(gamma * base * mean_N(base, T)))
    assert abs(strain_shift(base, T) / linear - 1) < 0.01
strain_ratio = strain_shift(base / 2, 0.0001) / strain_shift(base, 0.0001)
assert abs(strain_ratio - 0.25) < 0.0025  # second-order strain is neglected


# --- Model crystals: exact levels on a grid ---------------------------------
def solve_well(mass, depth, alpha, points=600):
    u = np.linspace(-0.8, 1.8, points) / alpha
    du = u[1] - u[0]
    d = np.arange(points)[:, None] - np.arange(points)[None, :]
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * (1 - 2 * (np.abs(d) % 2)) / (2 * mass * du**2)
    potential = depth * (1 - np.exp(-alpha * u))**2
    E, states = eigh(kinetic + np.diag(potential))
    dipole = np.sum(states[:, :-1] * u[:, None] * states[:, 1:], axis=0)
    return E, dipole


def line_center(E, dipole, T):
    p = np.exp(-(E - E[0]) / T)
    weight = (p[:-1] - p[1:]) * dipole**2
    return np.sum(weight * np.diff(E)) / np.sum(weight)


def analyse(mass, depth, alpha):
    """Estimates use only the line; bare and true use the known well."""
    E, dipole = solve_well(mass, depth, alpha)
    cold = E[1] - E[0]

    def line(t):
        return line_center(E, dipole, t * cold)

    def chord(t1, t2):
        return (t2 * line(t1) - t1 * line(t2)) / (t2 - t1)
    t = np.linspace(1, 2, 11)
    y = np.array([line(value) for value in t])
    A = np.array([np.ones_like(t), t, 1 / t, t**2]).T
    c = np.linalg.lstsq(A, y, rcond=None)[0]
    bare = alpha * np.sqrt(2 * depth / mass)
    return dict(cold=cold, bare=bare, true=cold - bare,
                chord=chord(1, 2), cold_chord=chord(0.2, 0.5),
                intercept=c[0], found=cold - c[0],
                rel_slope=c[1] / cold / c[0], line=line)


depth, alpha, mass_ref = 1.0, 0.5, 20000.0
factors = np.array([1, 2, 3, 6])
crystals = [analyse(f * mass_ref, depth, alpha) for f in factors]
other_depth, other_alpha = 0.6, 0.3
other = analyse(6 * mass_ref, other_depth, other_alpha)
cases = [(f * mass_ref, depth, alpha, c) for f, c in zip(factors, crystals)]
cases.append((6 * mass_ref, other_depth, other_alpha, other))

for mass, d, a, c in cases:
    # Taylor coefficients of the well, entered in the perturbation sums
    N1, e1 = perturbed_energies((2 * d * a**2,), mass,
                                np.full((1, 1, 1), -d * a**3),
                                np.full((1, 1, 1, 1), 7 * d * a**4 / 12),
                                10, 2)
    x00 = (e1[2] - 2 * e1[1] + e1[0]) / 2
    assert abs(x00 / (-a**2 / (2 * mass)) - 1) < 1e-7
    assert abs(c["true"] / (2 * x00) - 1) < 1e-4
    for t in (0.3, 1.0, 2.0):
        predicted = 4 * x00 * mean_N(c["bare"], t * c["cold"])
        # neglected higher orders are of relative size T/D
        assert abs((c["line"](t) - c["bare"]) / predicted - 1) < 0.03
    # the fit leaves out 1/T^3, T^3 and higher terms
    assert abs(c["found"] / c["true"] - 1) < 0.05
    assert abs(c["rel_slope"] * d + 1) < 0.05

ref, heavy = crystals[0], crystals[-1]
expected_miss = (1 / 1 + 1 / 2) / 6
chord_part = [(c["cold"] - c["chord"]) / c["true"] for c in (ref, heavy)]
assert abs(chord_part[1] - (1 - expected_miss)) < 0.04
cold_part = (ref["cold"] - ref["cold_chord"]) / ref["true"]
assert cold_part < 0.3
found = np.array([c["found"] for c in crystals])
exponent = np.polyfit(np.log(factors), np.log(-found), 1)[0]
assert abs(exponent + 1) < 0.03
relative = np.array([c["found"] / c["intercept"] for c in crystals])
rel_exponent = np.polyfit(np.log(factors), np.log(-relative), 1)[0]
assert abs(rel_exponent + 0.5) < 0.03
ratio_other = other["found"] / ref["found"]
ratio_law = (other_alpha / alpha)**2 / 6
assert abs(ratio_other / ratio_law - 1) < 0.05
assert abs(ratio_other * 6 - 1) > 0.5

# --- Report -----------------------------------------------------------------
print(f"Three modes: pair coefficients, mass x4 / x1 = {pair_ratio:.6f}")
print(f"Strain: zero-point shift, mass x4 / x1 = {strain_ratio:.4f}")
print(f"Reference: D = {depth:.1f} hartree, alpha = {alpha:.1f} 1/bohr")
print(f"Reference mass = {mass_ref:.0f} m_e")
print("Computed line of the reference crystal:")
print(f"  cold line = {ref['cold']:.8f} hartree")
for t in (0.2, 0.5, 1.0, 1.5, 2.0):
    print(f"  T = {t * ref['cold']:.8f} hartree: "
          f"line = {ref['line'](t):.8f} hartree")
print(f"Hot window = {ref['cold'] * TO_K:.0f} to "
      f"{2 * ref['cold'] * TO_K:.0f} K")
print(f"Chord intercept, hot window = {ref['chord']:.8f} hartree")
print(f"Chord intercept, cold window = {ref['cold_chord']:.8f} hartree")
print(f"Corrected-fit intercept = {ref['intercept']:.8f} hartree")
print(f"Bare frequency from curvature = {ref['bare']:.8f} hartree")
print(f"Bare frequency from curvature = {ref['bare'] * TO_CM:.2f} cm^-1")
print(f"Zero-point shift, from fit = {ref['found']:.4e} hartree")
print(f"Zero-point shift, true = {ref['true']:.4e} hartree")
print(f"Zero-point shift, from fit = {ref['found'] * TO_CM:.3f} cm^-1")
print(f"Zero-point shift, true = {ref['true'] * TO_CM:.3f} cm^-1")
print(f"Missed by chord, 1/T term alone = {expected_miss:.3f} of shift")
print(f"Found by hot chord, reference = {chord_part[0]:.3f} of shift")
print(f"Found by hot chord, mass x6 = {chord_part[1]:.3f} of shift")
print(f"Found by cold chord, reference = {cold_part:.3f} of shift")
print("Same bonds, mass factor: fit intercept, shift from fit, true shift")
for f, c in zip(factors, crystals):
    print(f"  x{f}: {c['intercept']:.8f}, {c['found']:.4e}, "
          f"{c['true']:.4e} hartree")
print("Same bonds, mass factor: relative slope from fit")
for f, c in zip(factors, crystals):
    print(f"  x{f}: {c['rel_slope']:.4f} 1/hartree")
print(f"Mass exponent of zero-point shift = {exponent:.4f}")
print(f"Mass exponent of relative shift = {rel_exponent:.4f}")
print(f"Other bonds: D = {other_depth:.1f} hartree, "
      f"alpha = {other_alpha:.1f} 1/bohr, mass x6")
print(f"  fit intercept = {other['intercept']:.8f} hartree")
print(f"  shift from fit = {other['found']:.4e} hartree")
print(f"  true shift = {other['true']:.4e} hartree")
print(f"  shift / reference shift, from fits = {ratio_other:.4f}")
print(f"  ratio expected from 1/M alone = {1 / 6:.4f}")
print(f"  ratio expected from alpha^2/M = {ratio_law:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Three modes: pair coefficients, mass x4 / x1 = 0.250000
Strain: zero-point shift, mass x4 / x1 = 0.2502
Reference: D = 1.0 hartree, alpha = 0.5 1/bohr
Reference mass = 20000 m_e
Computed line of the reference crystal:
  cold line = 0.00498750 hartree
  T = 0.00099750 hartree: line = 0.00498733 hartree
  T = 0.00249375 hartree: line = 0.00498357 hartree
  T = 0.00498750 hartree: line = 0.00497285 hartree
  T = 0.00748125 hartree: line = 0.00496086 hartree
  T = 0.00997500 hartree: line = 0.00494845 hartree
Hot window = 1575 to 3150 K
Chord intercept, hot window = 0.00499726 hartree
Chord intercept, cold window = 0.00498983 hartree
Corrected-fit intercept = 0.00499972 hartree
Bare frequency from curvature = 0.00500000 hartree
Bare frequency from curvature = 1097.37 cm^-1
Zero-point shift, from fit = -1.2221e-05 hartree
Zero-point shift, true = -1.2500e-05 hartree
Zero-point shift, from fit = -2.682 cm^-1
Zero-point shift, true = -2.743 cm^-1
Missed by chord, 1/T term alone = 0.250 of shift
Found by hot chord, reference = 0.781 of shift
Found by hot chord, mass x6 = 0.765 of shift
Found by cold chord, reference = 0.187 of shift
Same bonds, mass factor: fit intercept, shift from fit, true shift
  x1: 0.00499972, -1.2221e-05, -1.2500e-05 hartree
  x2: 0.00353540, -6.1187e-06, -6.2500e-06 hartree
  x3: 0.00288667, -4.0808e-06, -4.1667e-06 hartree
  x6: 0.00204120, -2.0412e-06, -2.0833e-06 hartree
Same bonds, mass factor: relative slope from fit
  x1: -0.9936 1/hartree
  x2: -0.9942 1/hartree
  x3: -0.9945 1/hartree
  x6: -0.9947 1/hartree
Mass exponent of zero-point shift = -0.9988
Mass exponent of relative shift = -0.4988
Other bonds: D = 0.6 hartree, alpha = 0.3 1/bohr, mass x6
  fit intercept = 0.00094867 hartree
  shift from fit = -7.3496e-07 hartree
  true shift = -7.5000e-07 hartree
  shift / reference shift, from fits = 0.0601
  ratio expected from 1/M alone = 0.1667
  ratio expected from alpha^2/M = 0.0600
ALL CHECKS PASSED
```
